# Optimal Field Sharing in a Superjunction Drift Layer: a numerical check

```python
"""
Superjunction drift layer: least specific resistance at fixed voltage and width.

Result under test: if the field at the column junction, away from the ends, obeys
Ex^2 + Ey^2 <= Ec^2, resistance is least at Ex = Ey = Ec/sqrt(2), where
    R_min = 2 V d / (mobility * permittivity * Ec^2).
Ex: peak lateral field; Ey = V/L: mean vertical field; Ec: critical field;
V: blocking voltage; d: width of each column; L: column length; N: doping.
A limit imposed at every point, flat column ends included, has another optimum:
Ey = Ec/2 and Ex = Ec/(2c), with c = 8*Catalan/pi^2.
Internal quantities are in SI units, except energies in eV and the tunnelling
mass in electron masses. Material parameters are rough values.
"""
import numpy as np
from mpmath import catalan
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

q = const.e
voltage = 3300.0
width = 2e-6
critical = 2e8
relative_permittivity = 9.7
eps = relative_permittivity * const.epsilon_0
mobility = 600e-4
MVCM = 1e8          # V/m in one MV/cm
MOHMCM2 = 1e-7      # ohm m^2 in one mohm cm^2


def solve_cell(charge_n, charge_p, bias, length, nx=48):
    """Finite-difference potential from n-column centre to p-column centre.

    Sides are mirror planes; the source (y=0) is at zero, the drain at bias.
    Returns lateral field on cell faces and potential slope in cell columns.
    """
    hx = width / nx
    ny = int(round(length / hx))
    hy = length / ny
    main_x = np.full(nx, 2.0)
    main_x[[0, -1]] = 1.0
    tx = diags([-np.ones(nx - 1), main_x, -np.ones(nx - 1)], [-1, 0, 1]) / hx**2
    ty = diags([-np.ones(ny - 2), np.full(ny - 1, 2.0), -np.ones(ny - 2)],
               [-1, 0, 1]) / hy**2
    matrix = (kron(tx, identity(ny - 1)) + kron(identity(nx), ty)).tocsc()
    charge = np.where(np.arange(nx) < nx // 2, charge_n, charge_p)
    rhs = np.repeat(charge[:, None] / eps, ny - 1, axis=1)
    rhs[:, -1] += bias / hy**2
    potential = np.zeros((nx, ny + 1))
    potential[:, 1:-1] = spsolve(matrix, rhs.ravel()).reshape(nx, ny - 1)
    potential[:, -1] = bias
    lateral = (potential[:-1] - potential[1:]) / hx
    slope = np.gradient(potential, hy, axis=1, edge_order=2)
    return lateral, slope, hy


# Closed-form equal-field design
ex = ey = critical / np.sqrt(2)
doping = np.sqrt(2) * eps * critical / (q * width)
length = np.sqrt(2) * voltage / critical
r_min = 2 * voltage * width / (mobility * eps * critical**2)
end_factor = float(8 * catalan / np.pi**2)

# Two-dimensional fields of that design
lateral, slope, hy = solve_cell(q * doping, -q * doping, voltage, length)
nx = slope.shape[0]
junction = nx // 2 - 1
middle = slope.shape[1] // 2
ex_numeric = lateral[junction, middle]
junction_slope = (slope[junction] + slope[junction + 1]) / 2
assert abs(ex_numeric / ex - 1) < 1e-5
assert np.max(np.abs(junction_slope / ey - 1)) < 1e-5
end_peak = slope[0, 0]
end_low = slope[0, -1]
# Grid spacing is width/48, so end slopes carry a small discretization error.
assert abs(end_peak / (ey + end_factor * ex) - 1) < 5e-3
assert abs(end_low - (ey - end_factor * ex)) < 5e-3 * critical
assert slope.min() > 0

# Minimize resistance with the lateral field per unit doping from the 2D solution
field_per_doping = ex_numeric / doping


def resistance_for_length(trial_length):
    vertical = voltage / trial_length
    trial_doping = np.sqrt(critical**2 - vertical**2) / field_per_doping
    conductivity = np.zeros(nx)
    conductivity[:nx // 2] = q * mobility * trial_doping
    return trial_length / conductivity.mean()


search = minimize_scalar(lambda u: resistance_for_length(u * voltage / critical),
                         bounds=(1.01, 5.0), method="bounded",
                         options={"xatol": 1e-9})
best_length = search.x * voltage / critical
best_ey = voltage / best_length
best_ex = np.sqrt(critical**2 - best_ey**2)
assert abs(search.fun / r_min - 1) < 1e-5
assert abs(best_length / length - 1) < 1e-4
assert abs(best_ex / best_ey - 1) < 1e-3
field_ratio = 2.0
ratio_length = voltage * np.sqrt(1 + field_ratio**2) / (critical * field_ratio)
penalty = resistance_for_length(ratio_length) / search.fun
assert abs(penalty - (field_ratio + 1 / field_ratio) / 2) < 1e-4

# Limit imposed on every point: search using the complete map of charge fields
map_x, map_slope, _ = solve_cell(q * doping, -q * doping, 0.0, 6 * width)
map_x = map_x / ex
map_y = (map_slope[:-1] + map_slope[1:]) / (2 * ex)


def largest_field(angle):
    return np.hypot(np.sin(angle) * map_x,
                    np.cos(angle) + np.sin(angle) * map_y).max()


everywhere = minimize_scalar(
    lambda a: largest_field(a)**2 / (np.sin(a) * np.cos(a)),
    bounds=(0.2, 1.35), method="bounded", options={"xatol": 1e-8})
scale = largest_field(everywhere.x)
assert abs(np.cos(everywhere.x) / scale - 0.5) < 0.01
assert abs(np.sin(everywhere.x) / scale - 1 / (2 * end_factor)) < 0.01
assert abs(everywhere.fun / (4 * end_factor) - 1) < 0.01
for angle in np.linspace(0.2, 1.35, 12):
    predicted = max(1.0, np.cos(angle) + end_factor * np.sin(angle))
    assert abs(largest_field(angle) / predicted - 1) < 0.01
strict_ex = critical / (2 * end_factor)
strict_ey = critical / 2
strict_doping = 2 * eps * strict_ex / (q * width)
strict_length = voltage / strict_ey
strict_r = 2 * strict_length / (q * mobility * strict_doping)
assert abs(strict_r / r_min - everywhere.fun / 2) < 0.02

# Doping-dependent conduction: rough 4H-SiC parameters
mu_max, n_ref, mu_power, mu_temperature = 950e-4, 2e23, 0.6, 2.4
donor_depth, dos_300, built_in = 0.07, 1.7e25, 3.0


def column_properties(lateral_field, temperature):
    n_dop = 2 * eps * lateral_field / (q * width)
    mu = mu_max * (temperature / 300)**(-mu_temperature)
    mu /= 1 + (n_dop / n_ref)**mu_power
    thermal = const.k * temperature / q
    dos = dos_300 * (temperature / 300)**1.5
    rate = dos / 2 * np.exp(-donor_depth / thermal)
    carriers = (-rate + np.sqrt(rate**2 + 4 * rate * n_dop)) / 2
    depletion = np.sqrt(eps * built_in / (q * n_dop))
    return mu, carriers, n_dop, depletion


def column_conductance(lateral_field, temperature):
    mu, carriers, _, depletion = column_properties(lateral_field, temperature)
    return q * mu * carriers * (width - 2 * depletion)


def practical_resistance(angle, temperature=300.0):
    column_length = voltage / (critical * np.cos(angle))
    return 2 * width * column_length / column_conductance(
        critical * np.sin(angle), temperature)


mu_real, carriers, _, depletion = column_properties(ex, 300.0)
barrier = 2 * quad(lambda x: q * doping / eps * (depletion - x), 0, depletion)[0]
assert abs(barrier / built_in - 1) < 1e-8
practical = minimize_scalar(practical_resistance, bounds=(0.3, 1.3),
                            method="bounded", options={"xatol": 1e-9})
practical_ex = critical * np.sin(practical.x)
practical_ey = critical * np.cos(practical.x)
step = 1e-4
log_slope = (np.log(column_conductance(practical_ex * np.exp(step), 300.0))
             - np.log(column_conductance(practical_ex * np.exp(-step), 300.0)))
log_slope /= 2 * step
assert abs(np.tan(practical.x)**2 / log_slope - 1) < 1e-3
r_equal_300 = practical_resistance(np.pi / 4)
r_equal_450 = practical_resistance(np.pi / 4, 450.0)

# Charge imbalance, (Nn - Np)/N
imbalance = 0.03
tilt = ex * imbalance * length / (2 * width)
_, slope_unbalanced, _ = solve_cell(q * doping * (1 + imbalance / 2),
                                    -q * doping * (1 - imbalance / 2),
                                    voltage, length)
assert abs((slope_unbalanced[:, 0].mean() - slope[:, 0].mean()) / tilt - 1) < 1e-5
assert slope_unbalanced.min() > 0

# Hole ionization: rough coefficients along the c axis and in the basal plane
a_c, b_c = 3.4e10, 25e8
a_basal, b_basal = 3.0e9, 16e8


def ionization(lateral_field, vertical_field):
    sx = (lateral_field / b_basal)**2
    sy = (vertical_field / b_c)**2
    weight = sx / (sx + sy)
    return a_basal**weight * a_c**(1 - weight) * np.exp(-1 / np.sqrt(sx + sy))


centre_integral = np.trapezoid(ionization(0.0, slope[0]), dx=hy) \
    if hasattr(np, "trapezoid") else np.trapz(ionization(0.0, slope[0]), dx=hy)
rates = ionization(0.0, slope_unbalanced[0])
unbalanced_integral = hy * (rates.sum() - (rates[0] + rates[-1]) / 2)


def line_lateral(y):
    """Lateral field on a field line, y being vertical distance from the junction."""
    return ex * np.exp(-2 * y * ex / (width * ey))


face_x = np.linspace(0, width, nx + 1)
face_field = np.concatenate(([0.0], lateral[:, middle], [0.0]))
trace = solve_ivp(lambda y, x: np.interp(x, face_x, face_field) / ey,
                  (0, width), [width / 2], rtol=1e-8, atol=1e-14,
                  max_step=width / 100)
traced_field = np.interp(trace.y[0, -1], face_x, face_field)
assert abs(traced_field / line_lateral(width) - 1) < 1e-3
crossing_integral = 2 * quad(
    lambda y: ionization(line_lateral(y), ey) * np.hypot(line_lateral(y), ey) / ey,
    0, length / 2, points=[width / 4, width, 3 * width], limit=200)[0]
assert centre_integral < 1 and crossing_integral < 1

# Tunnelling through a triangular barrier at the largest balanced field
gap, tunnel_mass = 3.26, 0.2
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * const.m_e) * (gap * q)**1.5
                   / (3 * q * const.hbar * end_peak))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Blocking voltage", voltage, "V")
show("Column width", width * 1e6, "um")
show("Critical field", critical / MVCM, "MV/cm")
show("Relative permittivity", relative_permittivity)
show("Constant mobility", mobility * 1e4, "cm2/Vs")
show("Equal-field Ex = Ey", ex / MVCM, "MV/cm")
show("Equal-field doping", doping / 1e6, "cm^-3")
show("Equal-field length", length * 1e6, "um")
show("Equal-field resistance", r_min / MOHMCM2, "mohm cm2")
show("Numerical optimum Ex", best_ex / MVCM, "MV/cm")
show("Numerical optimum Ey", best_ey / MVCM, "MV/cm")
show("Numerical minimum resistance", search.fun / MOHMCM2, "mohm cm2")
show("Resistance penalty at Ey/Ex = 2", penalty, "(ratio)")
show("End factor c", end_factor)
show("End peak, 2D solution", end_peak / MVCM, "MV/cm")
show("End peak, series", (ey + end_factor * ex) / MVCM, "MV/cm")
show("Opposite-end field, series", (ey - end_factor * ex) / MVCM, "MV/cm")
show("Limit everywhere: Ex", strict_ex / MVCM, "MV/cm")
show("Limit everywhere: Ey", strict_ey / MVCM, "MV/cm")
show("Limit everywhere: doping", strict_doping / 1e6, "cm^-3")
show("Limit everywhere: length", strict_length * 1e6, "um")
show("Limit everywhere: resistance", strict_r / MOHMCM2, "mohm cm2")
show("Limit everywhere: R/R_min, formula", strict_r / r_min)
show("Limit everywhere: R/R_min, 2D search", everywhere.fun / 2)
print(f"Mobility law: {mu_max*1e4:.0f} cm2/Vs, {n_ref/1e6:.1e} cm^-3, "
      f"power {mu_power}, T power -{mu_temperature}")
show("Donor depth", donor_depth, "eV")
show("Effective density of states, 300 K", dos_300 / 1e6, "cm^-3")
show("Built-in voltage", built_in, "V")
show("Mobility at equal-field doping, 300 K", mu_real * 1e4, "cm2/Vs", 3)
show("Ionized donor fraction, 300 K", carriers / doping, "", 3)
show("Depletion per junction side, on state", depletion * 1e6, "um", 3)
show("Open fraction of n column", 1 - 2 * depletion / width, "", 3)
show("Carriers / density of states", carriers / dos_300, "", 2)
show("Practical R, equal fields, 300 K", r_equal_300 / MOHMCM2, "mohm cm2")
show("Practical optimum Ex", practical_ex / MVCM, "MV/cm")
show("Practical optimum Ey", practical_ey / MVCM, "MV/cm")
show("Log slope s at practical optimum", log_slope)
show("Practical minimum R, 300 K", practical.fun / MOHMCM2, "mohm cm2")
show("Practical R, equal fields, 450 K", r_equal_450 / MOHMCM2, "mohm cm2")
show("Charge imbalance", imbalance * 100, "%")
show("Mean end-field rise from imbalance", tilt / MVCM, "MV/cm", 3)
show("End peak with imbalance", slope_unbalanced[0, 0] / MVCM, "MV/cm", 3)
print(f"Hole ionization, c axis: {a_c/100:.1e} /cm, {b_c/MVCM:.0f} MV/cm")
print(f"Hole ionization, basal: {a_basal/100:.1e} /cm, {b_basal/MVCM:.0f} MV/cm")
show("Ionization integral, column centre", centre_integral, "", 2)
show("Ionization integral, junction crossing", crossing_integral, "", 2)
show("Ionization integral, centre, imbalance", unbalanced_integral, "", 2)
print(f"Tunnelling inputs: gap {gap} eV, mass {tunnel_mass} electron masses")
show("Tunnelling exponent at end peak", tunnel_exponent, "", 2)
print("every check passed")
```

Running it gives:

```
Blocking voltage: 3300 V
Column width: 2 um
Critical field: 2 MV/cm
Relative permittivity: 9.7
Constant mobility: 600 cm2/Vs
Equal-field Ex = Ey: 1.414 MV/cm
Equal-field doping: 7.581e+16 cm^-3
Equal-field length: 23.33 um
Equal-field resistance: 0.6404 mohm cm2
Numerical optimum Ex: 1.414 MV/cm
Numerical optimum Ey: 1.414 MV/cm
Numerical minimum resistance: 0.6404 mohm cm2
Resistance penalty at Ey/Ex = 2: 1.25 (ratio)
End factor c: 0.7425
End peak, 2D solution: 2.463 MV/cm
End peak, series: 2.464 MV/cm
Opposite-end field, series: 0.3642 MV/cm
Limit everywhere: Ex: 1.347 MV/cm
Limit everywhere: Ey: 1 MV/cm
Limit everywhere: doping: 7.22e+16 cm^-3
Limit everywhere: length: 33 um
Limit everywhere: resistance: 0.9509 mohm cm2
Limit everywhere: R/R_min, formula: 1.485
Limit everywhere: R/R_min, 2D search: 1.482
Mobility law: 950 cm2/Vs, 2.0e+17 cm^-3, power 0.6, T power -2.4
Donor depth: 0.07 eV
Effective density of states, 300 K: 1.7e+19 cm^-3
Built-in voltage: 3 V
Mobility at equal-field doping, 300 K: 609 cm2/Vs
Ionized donor fraction, 300 K: 0.893
Depletion per junction side, on state: 0.146 um
Open fraction of n column: 0.854
Carriers / density of states: 0.004
Practical R, equal fields, 300 K: 0.8261 mohm cm2
Practical optimum Ex: 1.327 MV/cm
Practical optimum Ey: 1.496 MV/cm
Log slope s at practical optimum: 0.7866
Practical minimum R, 300 K: 0.8205 mohm cm2
Practical R, equal fields, 450 K: 2.009 mohm cm2
Charge imbalance: 3 %
Mean end-field rise from imbalance: 0.247 MV/cm
End peak with imbalance: 2.71 MV/cm
Hole ionization, c axis: 3.4e+08 /cm, 25 MV/cm
Hole ionization, basal: 3.0e+07 /cm, 16 MV/cm
Ionization integral, column centre: 0.25
Ionization integral, junction crossing: 0.23
Ionization integral, centre, imbalance: 0.77
Tunnelling inputs: gap 3.26 eV, mass 0.2 electron masses
Tunnelling exponent at end peak: 73
every check passed
```
